# Which current directions give an out-of-plane damping-like torque at WTe2/permalloy?

## Problem

A permalloy film lies on WTe2. Take \(z\) along the interface normal. Apart from translations, the interface has one symmetry: a vertical mirror plane, the \(yz\) plane, whose normal is \(x\). The permalloy is isotropic on average and adds no further direction except that of its magnetization.

Let \(\mathbf m\) be the unit vector along the spin of the magnet, and \(\mathbf T(\mathbf m,\mathbf E)\) the torque per area on that spin, linear in the in-plane field \(\mathbf E\). The part of \(\mathbf T\) that is even in \(\mathbf m\) is called damping-like here. This is a naming convention: angle-dependent even terms can also contain the conservative torque of a field-induced anisotropy energy, such as one proportional to \(E_y(m_x^2-m_y^2)\). One such torque is

\[
C\,\mathbf m\times(\hat{\mathbf z}\times\mathbf m),
\]

with \(C\) independent of \(\mathbf m\). For in-plane \(\mathbf m\) it points out of the plane. Does symmetry allow \(C\neq0\) for current along \(x\), and for current along \(y\)? Is every even out-of-plane torque then absent where \(C\) is forbidden?

The mirror reverses \(x\) but not \(y\), so the mirror-symmetric conductivity has no \(xy\) element. Current and field are therefore parallel along these two axes, apart from small corrections that depend on \(\mathbf m\).

## A tempting solution

The mirror sends \(x\to-x\) and leaves \(z\) alone, so it seems to leave the out-of-plane torque \(T_z\) alone. A field along \(x\) is reversed. A law \(T_z=cE_x\) would then become \(T_z=-cE_x\), which requires \(c=0\). A field along \(y\) is unchanged, so \(T_z=cE_y\) survives. The torque would be forbidden for current along \(x\) and allowed for current along \(y\).

## Where it fails

The argument treats torque as an ordinary (polar) vector. Torque is a rate of change of angular momentum, and

\[
L_z=xp_y-yp_x\;\longrightarrow\;(-x)p_y-y(-p_x)=-L_z .
\]

The mirror reverses \(L_z\) although it does not reverse \(z\). In general a polar vector transforms with the matrix \(M\) and an axial vector with \(R=(\det M)M\). Here

\[
M=\mathrm{diag}(-1,1,1),\qquad R=\mathrm{diag}(1,-1,-1).
\]

Spin, \(\mathbf m\) and \(\mathbf T\) are axial, while \(\mathbf E\) is polar. The argument also forgot that the mirror changes \(\mathbf m\). This second omission decides what else may survive.

## The symmetry solution

Reflecting the whole experiment must give a possible experiment on the same interface:

\[
\mathbf T(R\mathbf m,M\mathbf E)=R\,\mathbf T(\mathbf m,\mathbf E).
\]

Write \(\mathbf m=(\cos\phi,\sin\phi,0)\). Then \(R\mathbf m=(\cos\phi,-\sin\phi,0)\), so \(\phi\to-\phi\), and \(T_z\to-T_z\).

For a field along \(x\), \(M\mathbf E=-\mathbf E\). Linearity in the field turns \(T_z(-\phi;-E_x)=-T_z(\phi;E_x)\) into

\[
T_z(-\phi;E_x)=T_z(\phi;E_x).
\]

For a field along \(y\), \(M\mathbf E=\mathbf E\), and

\[
T_z(-\phi;E_y)=-T_z(\phi;E_y).
\]

The damping-like part is unchanged by \(\mathbf m\to-\mathbf m\), that is by \(\phi\to\phi+\pi\), so it contains even harmonics only:

\[
T_z^{\rm even}(\phi;E_x)=A_0+A_2\cos2\phi+\dots,\qquad
T_z^{\rm even}(\phi;E_y)=B_2\sin2\phi+\dots
\]

To find \(C\) in these series, expand the double product for any fixed vector \(\mathbf u\):

\[
\mathbf m\times(\mathbf u\times\mathbf m)=\mathbf u-\mathbf m(\mathbf m\cdot\mathbf u).
\]

For in-plane \(\mathbf m\) its \(z\) component is \(u_z\), whatever \(\phi\) is. For in-plane \(\mathbf m\), \(C\) is therefore identified with the constant term, the average of \(T_z\) over \(\phi\). It is **allowed for current along \(x\), perpendicular to the mirror plane, and forbidden for current along \(y\), within it**.

The last question has the answer no. For current along \(y\) a \(\sin2\phi\) torque may remain. It vanishes when \(\mathbf m\) lies along \(x\) or \(y\), but not at a general angle.

**A more symmetric interface.** Add a twofold rotation about \(z\), for which \(M=R=\mathrm{diag}(-1,-1,1)\). It reverses in-plane \(\mathbf m\) and \(\mathbf E\) and keeps \(T_z\), so \(T_z(-\mathbf m;-\mathbf E)=T_z(\mathbf m;\mathbf E)\). With linearity, \(T_z(-\mathbf m;\mathbf E)=-T_z(\mathbf m;\mathbf E)\), and the even part vanishes for both current directions. A second vertical mirror, perpendicular to the first, has the same effect, because the product of the two mirrors is this rotation.

## Is the allowed torque really there?

Symmetry permits \(C\) but gives no size. A model with a nonzero value shows that no further general rule forbids it, though not how large it is in a given material. In atomic units take one interface band,

\[
H=\varepsilon(\mathbf k)+\mathbf w(\mathbf k)\cdot\boldsymbol\sigma-J\,\mathbf m\cdot\boldsymbol\sigma,\qquad
\mathbf w=(\alpha k_y,\,-\alpha k_x,\,\beta k_x),
\]

with \(\varepsilon\) even in \(k_x\) and in \(k_y\). This \(\mathbf w\) is the form for small \(\mathbf k\); over the whole Brillouin zone it is continued as a periodic function with the same symmetry, given under Numbers. The mirror reverses \(k_x\), \(\sigma_y\) and \(\sigma_z\), so the Rashba terms in \(\alpha\) and the term \(\beta k_x\sigma_z\) are allowed. A term \(\delta k_y\sigma_z\) is not.

**Torque.** With \(\mathbf B=\mathbf w-J\mathbf m\), the electron spin obeys \(\dot{\boldsymbol\sigma}=2\mathbf B\times\boldsymbol\sigma\). Exchange thus changes the angular momentum \(\boldsymbol\sigma/2\) at the rate \(-J\mathbf m\times\boldsymbol\sigma\), and the magnet receives the opposite. If \(\mathbf S\) is the field-induced density of \(\langle\boldsymbol\sigma\rangle\),

\[
\mathbf T=J\,\mathbf m\times\mathbf S .
\]

**Kinetic equation.** Let \(\mathbf r(\mathbf k)\) be the mean of \(\boldsymbol\sigma\) at \(\mathbf k\), and \(\delta\mathbf r\) its change under a force \(F=-E\) along \(x\) or \(y\); \(\partial\) is the derivative with respect to that component of \(\mathbf k\). Collisions relax momentum at the rate \(\Gamma\) and return a fraction \(\eta\) of the spin, with an even weight \(P\), \(\sum P=1\). Sums over \(\mathbf k\) are per area. In the steady state

\[
2\mathbf B\times\delta\mathbf r-\Gamma(\delta\mathbf r-\eta P\mathbf S)=F\,\partial\mathbf r_{\rm eq},\qquad \mathbf S=\sum\delta\mathbf r .
\]

Sum over \(\mathbf k\). The right side is the derivative of a periodic function and sums to zero. With the spin relaxation rate \(\Gamma_s=(1-\eta)\Gamma\),

\[
2J\,\mathbf m\times\mathbf S+\Gamma_s\mathbf S=2\sum\mathbf w\times\delta\mathbf r. \tag{1}
\]

**First order in \(\mathbf w\).** The right side of (1) needs \(\delta\mathbf r\) at zeroth order only. There \(\mathbf r_{\rm eq}=p\,\mathbf m\), where \(p=f(\varepsilon-J)-f(\varepsilon+J)\) and \(f\) is the Fermi function. At this order (1) gives \(\mathbf S=0\) for \(\Gamma_s>0\), and the kinetic equation is solved by \(\delta\mathbf r=-(F/\Gamma)\,\mathbf m\,\partial p\). Integration by parts gives

\[
\sum\mathbf w\times\delta\mathbf r=-\frac F\Gamma\sum(\partial p)\,\mathbf w\times\mathbf m=\frac F\Gamma\,\mathbf G\times\mathbf m,\qquad \mathbf G=\sum p\,\partial\mathbf w .
\]

Set \(\mathbf g=\mathbf G\times\mathbf m\). The dot product of (1) with \(\mathbf m\) gives \(\mathbf m\cdot\mathbf S=0\), so \(\mathbf S=a\mathbf g+b\,\mathbf m\times\mathbf g\). Since \(\mathbf m\times(\mathbf m\times\mathbf g)=-\mathbf g\), the two components of (1) are

\[
\Gamma_sa-2Jb=\frac{2F}{\Gamma},\qquad 2Ja+\Gamma_sb=0 .
\]

The second gives \(b=-2Ja/\Gamma_s\); inserted in the first,

\[
a=\frac{2F\Gamma_s}{\Gamma(4J^2+\Gamma_s^2)},\qquad b=-\frac{4JF}{\Gamma(4J^2+\Gamma_s^2)} .
\]

With \(\mathbf T=Ja\,\mathbf m\times\mathbf g-Jb\,\mathbf g\),

\[
\mathbf T=\frac{F}{\Gamma(4J^2+\Gamma_s^2)}\Big[2J\Gamma_s\,\mathbf m\times(\mathbf G\times\mathbf m)+4J^2\,\mathbf G\times\mathbf m\Big]. \tag{2}
\]

The first term is even in \(\mathbf m\), the second odd (field-like).

For force along \(x\), \(\partial\mathbf w=(0,-\alpha,\beta)\); for force along \(y\), \(\partial\mathbf w=(\alpha,0,0)\). Hence \(G_z\propto\beta\) in the first case and \(G_z=0\) in the second. From here on \(C\) is quoted per unit force, so the torque is \(FC\):

\[
C_x=\frac{2J\Gamma_s}{\Gamma(4J^2+\Gamma_s^2)}\,G_z,\qquad C_y=0 .
\]

For \(\Gamma_s\ll2J\) this is \(C_x\approx\Gamma_sG_z/(2J\Gamma)\). At first order in \(\mathbf w\), then, low symmetry is not enough in this model: the collisions must also relax spin. If they conserve it, the first-order damping-like torque goes to zero and the field-like one remains.

## Numbers

On a rectangular lattice \(k_x\) in \(\mathbf w\) becomes \(\sin(k_xa)/a\), and likewise for \(k_y\) with the other lattice period. Each nonzero entry of \(\partial\mathbf w\) then gains a factor, the cosine of the same argument, and the zero entries stay zero. The cell is 3.5 by 6.3 angstrom, \(J=0.2\) eV, \(\alpha=0.3\) and \(\beta=0.1\) eV angstrom, \(\Gamma=0.06\) eV, \(\Gamma_s=0.02\) eV, and the temperature is 300 K. The remaining inputs are in the numerical output. The band sum gives \(G_z=3.39\times10^{-4}\) eV/angstrom for force along \(x\), so

\[
C_x=\frac{2(0.2)(0.02)}{0.06\,(0.16+0.0004)}\,G_z=0.831\times3.39\times10^{-4}=2.8\times10^{-4}\ \text{per angstrom}.
\]

The kinetic equation is also solved without expanding in \(\mathbf w\), with \(P\) proportional to \(f(\varepsilon)[1-f(\varepsilon)]\). The average of \(T_z\) over \(\phi\), per unit force, is then \(3.3\times10^{-4}\), which is 16% above the first-order value. Beyond first order this coefficient belongs to in-plane \(\mathbf m\) and changes when \(\mathbf m\) is tilted out of the plane. In that solution \(|C_y/C_x|\) is below \(10^{-9}\). Adding the mirror-breaking term with \(\delta=0.05\) eV angstrom raises \(C_y\) to 0.24 of the unbroken \(C_x\), so the zero does come from the mirror.

The \(\sin2\phi\) torque for current along \(y\) has an amplitude of 12% of \(C_x\) at equal field. It is absent from (2), whose even \(z\) component is constant for in-plane \(\mathbf m\), so it comes from higher orders in \(\mathbf w\).

A field of 0.001 MV/cm is \(10^{-5}\) V/angstrom, and the force on an electron is \(F=-10^{-5}\) eV/angstrom. The torque per area is \(FC_x=-3.3\times10^{-9}\) eV/angstrom\(^2\). Divided by the magnetization times the thickness of the permalloy (\(8\times10^5\) A/m, 60 angstrom), this is an effective field of \(-11\) microtesla along \(\mathbf m\times\hat{\mathbf z}\) for in-plane \(\mathbf m\), the magnetic moment being opposite to the spin. As a torque conductivity it is \(-16\) in units of \((\hbar/2e)/(\text{ohm cm})\). The sign follows that of \(\beta\), which was chosen, and also depends on the band filling: at first order in \(\mathbf w\) it is set by \(G_z=\beta\sum p\cos(k_xa)\), and moving the chemical potential from \(-0.9\) to \(+0.9\) eV, near the top of the band, reverses it at the same \(\beta\).

## Beside a real device

In WTe2 the mirror normal is the crystal \(a\) axis, so \(x\) is that axis. The cell, resistivities and magnetization used here are rough typical values. The exchange, spin-orbit and relaxation parameters are assumed, and one band stands in for a semimetal with several. Measured torque conductivities of this kind are, roughly, a few tens in the same unit. The agreement in order of magnitude does not confirm the model, since at first order in \(\mathbf w\) \(C_x\) is proportional to the assumed \(\beta\) and, for \(\Gamma_s\ll2J\), to the assumed \(\Gamma_s\).

Steps on a real surface can break the assumption of a single terrace. Neighbouring WTe2 layers are related by a screw operation, a half turn about \(z\) combined with a translation, which reverses \(\beta\) and hence \(C_x\). If a fraction \(q\) of the area lies on the reversed terrace and all terraces feel the same field, the net \(C_x\) is \((1-2q)\) times the single-terrace one. With \(q=0.1\) the 11 microtesla fall to about 9, and with \(q=0.5\) this torque vanishes. The odd torque from the Rashba term is the same on both terraces and remains.

Three other effects matter when the selection rule is tested:

- A field turned by 2 degrees from \(y\) towards \(x\) gives a constant torque of \(\sin2^\circ\), or 3.5%, of that for current along \(x\).
- The current in the WTe2 makes an Oersted field of about 79 microtesla, seven times the effective field above. Its torque is odd in \(\mathbf m\), so reversing the magnetization separates it.
- The Rashba term also gives an odd out-of-plane torque. By (2), for current along \(x\) and in-plane \(\mathbf m\), its amplitude at first order in \(\mathbf w\) is \((2J/\Gamma_s)(\alpha/\beta)=60\) times that of \(C_x\). This ratio follows from the assumed parameters and is not an estimate for a real device. The odd torque is separated in the same way, but the reversal must then be accurate enough to leave the much smaller even part visible.

Steady Joule heating is estimated at 28 K. With the chemical potential and relaxation rates held fixed, it changes \(C_x\) by about 0.01%; a change of the rates with temperature is not included.

## Table of computed values

```
INPUTS (rough, regime of a WTe2/permalloy bilayer)
lattice period along x: 3.5 angstrom
lattice period along y: 6.3 angstrom
hopping along x: 0.5 eV
hopping along y: 0.3 eV
chemical potential: -0.9 eV
exchange J: 0.2 eV
Rashba alpha: 0.3 eV angstrom
mirror-allowed beta: 0.1 eV angstrom
momentum rate Gamma: 0.06 eV
spin rate Gamma_s: 0.02 eV
temperature: 300 K
electric field: 0.001 MV/cm
permalloy magnetization: 8e+05 A/m
permalloy thickness: 60 angstrom
WTe2 thickness: 50 angstrom
WTe2 resistivity: 0.0004 ohm cm
permalloy resistivity: 5e-05 ohm cm
oxide thickness under device: 3000 angstrom
oxide heat conductivity: 1.4 W/(m K)
RESULTS (C per unit force, in 1/angstrom)
spin polarization per cell: 0.112
G_z for E along x: 0.000339 eV/angstrom
G_z for E along y: 0 eV/angstrom
damping-like factor: 0.8313 1/eV
field-like factor: 16.63 1/eV
C, E along x, first order: 0.0002818 1/angstrom
C, E along x, full: 0.0003275 1/angstrom
|C_y/C_x| below 1e-9 (1 = yes): 1
C_y/C_x with mirror broken, delta=0.05 eV A: 0.244
torque per area, E along x: -3.275e-09 eV/angstrom^2
effective field, E along x: -10.93 microtesla
torque conductivity: -15.94 (hbar/2e)/(ohm cm)
CHECKS AND NEGLECTED EFFECTS
time evolution vs linear response: 2.9e-05 relative
worst error of first-order law: 5.3e-06 relative
higher spin-orbit orders, C/C_first - 1: 0.162
cos(2 phi) term for E_x, over C_x: -0.0974
sin(2 phi) term for E_y, over C_x: -0.116
current misalignment assumed: 2 degree
leak into E_y geometry, over C_x: 0.0349
Oersted field (odd in m): 78.5 microtesla
steady Joule heating: 28.4 K
change of C by heating: 9.9e-05 relative
drift energy over kT: 0.023
field drop per cell over 2J: 8.7e-05
Gamma over band filling depth: 0.086
```
